## Threshold of photon-avalanche upconversion

### Premises and conventions

An optical centre has a ground level 1, an intermediate level 2 and an upper level 3, in order of rising energy. The fractions of centres in these levels are $n_1,n_2,n_3$, with $n_1+n_2+n_3=1$. The following premises define the model.

1. The pump excites centres from 2 to 3 at the rate $R_2$ per centre in level 2 (excited-state absorption). It also excites centres from 1 to 2 at the rate $R_1$ per centre in level 1 (ground-state absorption), and $R_1$ is weak. Emission stimulated by the pump is left out.
2. Level 2 decays to level 1 at the rate $W_2$. Level 3 decays to levels 1 and 2 at the rates $W_{31}$ and $W_{32}$. Here $W_2>0$, $W_{32}>0$ and $W_{31}\ge 0$, and $W_3=W_{31}+W_{32}$.
3. In cross relaxation, a centre in level 3 and a centre in level 1 both end in level 2. The centres are taken as well mixed, so the number of such events per centre and unit time is $s\,n_1n_3$, where $s>0$ is a rate. The reverse process is left out.

Each cross-relaxation event removes one centre from level 3 and one from level 1 and adds two to level 2. The rate equations are therefore

$$\dot n_1=-R_1n_1+W_2n_2+W_{31}n_3-s\,n_1n_3,$$

$$\dot n_2=R_1n_1-(W_2+R_2)n_2+W_{32}n_3+2s\,n_1n_3,$$

$$\dot n_3=R_2n_2-W_3n_3-s\,n_1n_3 .$$

The right-hand sides add to zero, so the normalisation is preserved and two of the fractions are independent.

### Stability of the ground state

Set $R_1=0$ first. Then $n_1=1$, $n_2=n_3=0$ is a steady state. To test its stability, let $n_2$ and $n_3$ be small and keep first-order terms. Since $n_1n_3=n_3-(n_2+n_3)n_3$, the product $n_1n_3$ is replaced by $n_3$:

$$\frac{d}{dt}\begin{pmatrix}n_2\\ n_3\end{pmatrix}=A\begin{pmatrix}n_2\\ n_3\end{pmatrix},\qquad
A=\begin{pmatrix}-(W_2+R_2)&W_{32}+2s\\ R_2&-(W_3+s)\end{pmatrix}.$$

The trace is $-T$ with

$$T=W_2+R_2+W_3+s>0 .$$

The determinant is

$$\det A=(W_2+R_2)(W_3+s)-R_2(W_{32}+2s)=W_2(s+W_3)-R_2(s-W_{31}),$$

where $W_3-W_{32}=W_{31}$ was used. For $R_2>0$ the product of the off-diagonal elements is positive, so both eigenvalues are real. Their sum is negative. Both are therefore negative if $\det A>0$, and one of them is positive if $\det A<0$.

If $s\le W_{31}$, the determinant is positive for every $R_2$, and the ground state stays stable. If $s>W_{31}$, the determinant changes sign at

$$\boxed{R_{\rm th}=W_2\,\frac{s+W_{31}+W_{32}}{s-W_{31}}},\qquad s>W_{31}.$$

The ground state is stable for $R_2<R_{\rm th}$ and unstable for $R_2>R_{\rm th}$. From here on $s>W_{31}$ is assumed, and the distance from threshold is measured by

$$\Delta=(s-W_{31})(R_2-R_{\rm th}),\qquad \det A=-\Delta .$$

**The same condition by counting.** While nearly all centres are in level 1, a centre in level 2 is pumped to level 3 before it decays with probability $R_2/(R_2+W_2)$. A centre in level 3 leaves by cross relaxation, by decay to 2 or by decay to 1, with rates $s$, $W_{32}$ and $W_{31}$. These outcomes give two, one and no centres in level 2. One centre in level 2 is thus replaced, on average, by

$$M=\frac{R_2}{R_2+W_2}\;\frac{2s+W_{32}}{s+W_{31}+W_{32}}$$

centres in level 2. Setting $M=1$ gives $R_2(s-W_{31})=W_2(s+W_3)$, which is the threshold found above. For $R_2\to\infty$ the first factor tends to 1, and $M$ can exceed 1 if and only if $s>W_{31}$.

**Growth rate.** The larger eigenvalue of $A$ is

$$\lambda_+=\frac{-T+\sqrt{T^2+4\Delta}}{2}=\frac{2\Delta}{T+\sqrt{T^2+4\Delta}} .$$

As $R_2\to R_{\rm th}$, the denominator tends to $2T_0$, where $T_0=W_2+R_{\rm th}+W_3+s$. Hence

$$\lambda_+\simeq\frac{(s-W_{31})(R_2-R_{\rm th})}{T_0}.$$

Below threshold $1/|\lambda_+|$ is the time in which a small excitation dies out. Above threshold it is the time in which a small excitation grows by a factor $e$. Both times diverge as $1/|R_2-R_{\rm th}|$.

### Steady state with ground-state absorption

Now let $R_1>0$ and $R_2>0$. Use the excited fraction $u=n_2+n_3=1-n_1$ and $y=n_3$ as variables. The rate equations become $\dot u=f$ and $\dot y=g$ with

$$f=R_1(1-u)-W_2(u-y)-W_{31}y+s(1-u)y,$$

$$g=R_2(u-y)-W_3y-s(1-u)y .$$

The condition $g=0$ gives

$$y=Y(u)=\frac{R_2u}{Q(u)},\qquad Q(u)=R_2+W_3+s(1-u).$$

Insert this into $f$ and multiply by $Q$. The result is $f(u,Y(u))=P(u)/Q(u)$ with

$$P(u)=\left[R_1-(R_1+W_2)u\right](q-su)+R_2u\,(W_2-W_{31}+s-su),\qquad q=R_2+W_3+s .$$

Collecting powers of $u$ gives

$$P(u)=R_1q+c\,u-b\,u^2,\qquad c=\Delta-R_1(q+s),\qquad b=s(R_2-W_2-R_1).$$

In the linear coefficient, the terms without $R_1$ are $R_2(W_2-W_{31}+s)-W_2q=R_2(s-W_{31})-W_2(s+W_3)=\Delta$.

At the ends of the interval, $P(0)=R_1q>0$ and $P(1)=-(W_2W_3+R_2W_{31})<0$. A polynomial of degree at most two with opposite signs at the ends has one root between them, and this root is simple. Thus there is one steady state $u_*$ with $0<u_*<1$, and $P'(u_*)<0$. Since $Q(u_*)>R_2$, the corresponding $y_*=Y(u_*)$ lies between 0 and $u_*$, so all three fractions are positive.

### Relaxation rate at the steady state

Small deviations from the steady state obey a linear system whose matrix $J$ has the elements

$$J=\begin{pmatrix}f_u&f_y\\ g_u&g_y\end{pmatrix}=
\begin{pmatrix}-(R_1+W_2+sy_*)&W_2-W_{31}+s(1-u_*)\\ R_2+sy_*&-Q(u_*)\end{pmatrix}.$$

Subscripts $u$ and $y$ denote partial derivatives. The trace is $-T_*$ with

$$T_*=R_1+W_2+sy_*+R_2+W_3+s(1-u_*)>0 .$$

The determinant follows from $P$. Differentiating $g(u,Y(u))=0$ gives $Y'=-g_u/g_y$, and therefore

$$\frac{d}{du}f(u,Y(u))=f_u-\frac{f_yg_u}{g_y}=\frac{f_ug_y-f_yg_u}{g_y}=-\frac{\det J}{Q}.$$

At the steady state $P=0$, so the left-hand side is $(P/Q)'=P'/Q$. Hence $D\equiv\det J=-P'(u_*)>0$. With a negative trace and a positive determinant, the steady state is stable.

For any $u$ the quadratic obeys

$$[P'(u)]^2=(c-2bu)^2=c^2+4bR_1q-4bP(u).$$

At $u_*$ the last term vanishes, which gives

$$D=\sqrt{c^2+4bR_1q} .$$

For $b>0$, the relation $D=-(c-2bu_*)$ also gives the excited fraction, $u_*=(c+D)/(2b)$.

The eigenvalues of $J$ are $-\kappa$, where $\kappa^2-T_*\kappa+D=0$. When $T_*^2>4D$ the smaller root is

$$\kappa=\frac{2D}{T_*+\sqrt{T_*^2-4D}} .$$

The rise time is defined here as $\tau=1/\kappa$, the time constant of the last exponential approach to the steady state after the pump is switched on. It does not include the delay during which the excitation builds up from its initial value.

### Divergence and rounding

First let $R_1\to0$ at a fixed $R_2>R_{\rm th}$. The threshold formula gives

$$R_{\rm th}-W_2=\frac{W_2(W_3+W_{31})}{s-W_{31}}>0,$$

so $b\to s(R_2-W_2)>0$. The limits of the determinant and the excited fraction are

$$D\to\Delta,\qquad u_*\to\frac{(s-W_{31})(R_2-R_{\rm th})}{s(R_2-W_2)} .$$

The excited fraction thus starts from zero at threshold and grows continuously. For $R_2<R_{\rm th}$ the limit is $D\to|\Delta|$ and $u_*\to0$, because the steady state then joins the stable ground state.

Next let $R_1\to0$ and $R_2\to R_{\rm th}$ together. Define

$$b_0=s(R_{\rm th}-W_2),\qquad q_0=R_{\rm th}+W_3+s .$$

In $D^2=[\Delta-R_1(q+s)]^2+4bqR_1$, the terms that differ from $\Delta^2+4b_0q_0R_1$ are $-2\Delta R_1(q+s)$, $R_1^2(q+s)^2$ and $4R_1(bq-b_0q_0)$. Each of them is $R_1$ times a factor that tends to zero. Divided by $\Delta^2+4b_0q_0R_1\ge4b_0q_0R_1$, they vanish in the limit. Therefore $D\simeq\sqrt{\Delta^2+4b_0q_0R_1}\to0$. It follows that $u_*\to0$, $y_*\to0$ and $T_*\to T_0$, so that $\kappa\simeq D/T_0$ and

$$\boxed{\tau\simeq\frac{T_0}{\sqrt{(s-W_{31})^2(R_2-R_{\rm th})^2+4b_0q_0R_1}}}$$

The two terms under the root are equal at the distance

$$\delta R=\frac{2\sqrt{b_0q_0R_1}}{s-W_{31}}$$

from threshold. For $|R_2-R_{\rm th}|\gg\delta R$, the law becomes

$$\tau\simeq\frac{T_0}{(s-W_{31})\,|R_2-R_{\rm th}|},$$

which has the same coefficient as the growth time of the ground-state instability. At threshold the rise time is finite,

$$\tau_{\rm th}\simeq\frac{T_0}{2\sqrt{b_0q_0R_1}} .$$

Ground-state absorption thus replaces the divergence by a finite value proportional to $R_1^{-1/2}$, and it rounds the law over a range proportional to $R_1^{1/2}$.

### Illustration: a model Ni²⁺ centre in CsCdCl₃

A Ni²⁺ centre in CsCdCl₃ is represented by the three-level model. All its rates are assumed parameters: $W_2=$ 200 s⁻¹, $W_{31}=$ 500 s⁻¹, $W_{32}=$ 300 s⁻¹, $s=$ 5000 s⁻¹ and $R_1=$ 0.001 s⁻¹. The value of $R_1$ is held fixed while $R_2$ is varied. The results below belong to this model.

The condition $s>W_{31}$ is met, and the threshold is

$$R_{\rm th}=W_2\,\frac{s+W_{31}+W_{32}}{s-W_{31}},$$

which equals 258 s⁻¹. The range of rounding is $\delta R=$ 0.588 s⁻¹.

The table gives the excited fraction $u_*=(c+D)/(2b)$, the rise time $\tau=1/\kappa$ from the full expression for $\kappa$, and the rise time from the boxed law near threshold.

| $R_2/R_{\rm th}$ | $R_2$ (s⁻¹) | $u_*$ | $\tau$ (s), full expression | $\tau$ (s), law near threshold |
|---|---|---|---|---|
| 0.9 | 232 | 5.20 × 10⁻⁵ | 0.0535 | 0.0539 |
| 0.99 | 255 | 5.15 × 10⁻⁴ | 0.525 | 0.526 |
| 1 | 258 | 0.00456 | 2.36 | 2.37 |
| 1.01 | 260 | 0.0389 | 0.510 | 0.526 |

In each row the two rise times agree within 4 percent. Between the first two rows the distance from threshold falls by a factor of 10, and the rise time grows by a factor of 9.81. At threshold the rise time stays finite at 2.36 s, because ground-state absorption rounds the divergence.